# Oscillator strengths of the hydrogenic 1s to np lines: test program

```python
"""
Result under test, for absorption from 1s to all three np orbitals:
    f_n = 2^8 n^5 (n-1)^(2n-4) / (3 (n+1)^(2n+4)),
    n^3 f_n -> 256/(3 e^4) as n -> infinity.
Model: nonrelativistic one-electron atom, fixed point nucleus of charge Z,
electric-dipole length form, atomic units.
Symbols: R_n1 = A_n r exp(-r/n) L(2r/n), L = associated Laguerre polynomial
of degree n-2 and upper index 3; J_n = integral of r^4 exp(-r(1+1/n)) L;
D_n = integral of r^3 R_10 R_n1 = 2 A_n J_n; dE = transition energy.
"""
from fractions import Fraction
from math import comb, exp, factorial, log, pi, sqrt

import numpy as np
import sympy as sp
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import eval_genlaguerre, jv


def closed_form(n):
    return Fraction(2**8 * n**5 * (n - 1)**(2*n - 4),
                    3 * (n + 1)**(2*n + 4))


def integrals_from_recursion(n):
    """Polynomial with constant term 1 from the radial recursion,
    its squared norm and its dipole integral, all in exact fractions."""
    c = [Fraction(1)]
    for j in range(n - 2):
        c.append(c[j] * 2 * (Fraction(j + 2, n) - 1) / ((j + 1)*(j + 4)))
    half_n = Fraction(n, 2)
    decay = Fraction(n, n + 1)
    product = [Fraction(0)] * (2*len(c) - 1)
    for i, a in enumerate(c):
        for j, b in enumerate(c):
            product[i + j] += a * b
    norm = sum(p * factorial(4 + k) * half_n**(5 + k)
               for k, p in enumerate(product))
    dipole = sum(a * factorial(4 + j) * decay**(5 + j)
                 for j, a in enumerate(c))
    return c, norm, dipole


# Generating function solves the differential equation of the polynomials.
x, t = sp.symbols("x t")
G = (1 - t)**(-4) * sp.exp(-x*t/(1 - t))
residual = x*sp.diff(G, x, 2) + (4 - x)*sp.diff(G, x) + t*sp.diff(G, t)
assert sp.simplify(residual / G) == 0

# Angular sum by quadrature over the sphere, final states Y_x, Y_y, Y_z.
mu, w_mu = np.polynomial.legendre.leggauss(12)
phi = 2*pi*np.arange(24)/24
M, P = np.meshgrid(mu, phi, indexing="ij")
weights = np.repeat(w_mu[:, None], 24, axis=1) * 2*pi/24
unit = [np.sqrt(1 - M**2)*np.cos(P), np.sqrt(1 - M**2)*np.sin(P), M]
angular_sum = sum(
    np.sum(weights * sqrt(3/(4*pi))*a * b / sqrt(4*pi))**2
    for a in unit for b in unit)
assert abs(angular_sum - 1) < 1e-12

# Exact integration of the recursion-built functions.
f_exact, D_exact, A_exact, J_exact = {}, {}, {}, {}
for n in range(2, 41):
    c, norm, dipole = integrals_from_recursion(n)
    L0 = comb(n + 1, 3)
    for j, value in enumerate(c):
        series_coefficient = (Fraction(comb(n + 1, j + 3), factorial(j))
                              * Fraction(-2, n)**j)
        assert L0*value == series_coefficient
    A_squared = 1 / (norm * L0**2)
    J = L0 * dipole
    assert A_squared == Fraction(16, n**7 * (n*n - 1))
    assert J == Fraction(2 * n**7 * (n - 1)**(n - 2), (n + 1)**(n + 2))
    D_squared = 4 * dipole**2 / norm
    assert D_squared == Fraction(2**8 * n**7 * (n - 1)**(2*n - 4),
                                 (n - 1) * (n + 1)**(2*n + 5))
    f = Fraction(1, 3) * (1 - Fraction(1, n*n)) * D_squared
    assert f == closed_form(n)
    f_exact[n] = f
    D_exact[n] = sqrt(D_squared)
    A_exact[n] = sqrt(A_squared)
    J_exact[n] = float(J)


def finite_difference_strengths(Z, n_max, step=0.01, r_max=150.0):
    """Energies and orbitals from the discretized radial equation."""
    r = step * np.arange(1, int(round(r_max/step)))
    off = np.full(len(r) - 1, -0.5/step**2)
    e_s, u_s = eigh_tridiagonal(1/step**2 - Z/r, off,
                                select="i", select_range=(0, 0))
    e_p, u_p = eigh_tridiagonal(1/step**2 - Z/r + 1/r**2, off,
                                select="i", select_range=(0, n_max - 2))
    D = u_p.T @ (r * u_s[:, 0])
    return 2/3 * (e_p - e_s[0]) * D**2


# Tolerance reflects the squared-step error of the three-point formula.
f_grid = {Z: finite_difference_strengths(Z, 6) for Z in (1, 2)}
for Z in (1, 2):
    for n in range(2, 7):
        assert abs(f_grid[Z][n - 2]/float(f_exact[n]) - 1) < 1e-3

# Large-n limit, its correction, and monotonic approach from above.
limit = 256/(3*exp(4))
scaled = {n: float(n**3 * f_exact[n]) for n in f_exact}
for n in range(2, 40):
    assert scaled[n] > scaled[n + 1] > limit
correction = 40**2 * (scaled[40]/limit - 1)
assert abs(correction - 8/3) < 5/40**2   # next order is about 4.8/n^2
for n in (2, 3, 7):
    tail = sum(4*(j + 1)/(j*(2*j + 1)*n**(2*j)) for j in range(1, 60))
    assert abs(log(scaled[n]) - (log(256/3) - 4 + tail)) < 1e-12

# Bessel form of the inner wavefunction at large n.
radii = np.linspace(0.5, 5, 46)
bessel = np.sqrt(2/radii) * jv(3, np.sqrt(8*radii))


def bessel_deviation(n):
    A = 4/sqrt(float(n)**7 * (n*n - 1))
    R = A*radii*np.exp(-radii/n)*eval_genlaguerre(n - 2, 3, 2*radii/n)
    return np.max(np.abs(n**1.5 * R - bessel))


dev50, dev100 = bessel_deviation(50), bessel_deviation(100)
assert dev100 < 2e-3 and 3.8 < dev50/dev100 < 4.2
D_limit = quad(lambda r: 2*exp(-r)*r**2.5*sqrt(2)*jv(3, sqrt(8*r)),
               0, 80, epsabs=1e-11, epsrel=1e-11, limit=300)[0]
assert abs(D_limit - 16/exp(2)) < 1e-8
assert abs(D_limit**2/3 - limit) < 1e-8

print("Worked line 1s to 3p, Z = 1")
print(f"A_3 = {A_exact[3]:.6f} bohr^(-5/2)")
print(f"J_3 = {J_exact[3]:.6f} bohr^5")
print(f"D_3 = {D_exact[3]:.6f} bohr")
print(f"dE = {0.5*(1 - 1/9):.6f} hartree")
print(f"f_3 = {f_exact[3]} = {float(f_exact[3]):.6f} (dimensionless)")
print(f"f_2 = {f_exact[2]} = {float(f_exact[2]):.6f} (dimensionless)")
print("Table: D_n in bohr; f_n and n^3 f_n dimensionless;")
print("last column: error of limit/n^3 relative to f_n, in percent")
for n in (2, 3, 4, 5, 6, 10, 20, 40):
    error = 100*(limit/scaled[n] - 1)
    print(f"n={n:2d} D={D_exact[n]:.6f} f={float(f_exact[n]):.4e} "
          f"n^3f={scaled[n]:.5f} error={error:.3f}%")
print("Finite-difference f_n (dimensionless), Z = 1 and Z = 2")
for n in range(2, 7):
    print(f"n={n} Z=1: {f_grid[1][n-2]:.6f}  Z=2: {f_grid[2][n-2]:.6f}"
          f"  closed form: {float(f_exact[n]):.6f}")
print(f"Limit of n^3 f_n = {limit:.6f} (dimensionless)")
print(f"n^2 (n^3 f_n/limit - 1) at n=40: {correction:.5f} (dimensionless)")
print(f"Predicted limit of that quantity: {8/3:.5f} (dimensionless)")
print(f"Limit of n^(3/2) D_n, Bessel integral = {D_limit:.6f} bohr")
print("Largest deviation of n^(3/2) R_n1 from the Bessel form,")
print("for r from 0.5 to 5 bohr, in bohr^(-3/2):")
print(f"n=50: {dev50:.3e}  n=100: {dev100:.3e}  ratio: {dev50/dev100:.3f}")
print("success")
```

Running it gives:

```
Worked line 1s to 3p, Z = 1
A_3 = 0.030241 bohr^(-5/2)
J_3 = 8.542969 bohr^5
D_3 = 0.516689 bohr
dE = 0.444444 hartree
f_3 = 81/1024 = 0.079102 (dimensionless)
f_2 = 8192/19683 = 0.416197 (dimensionless)
Table: D_n in bohr; f_n and n^3 f_n dimensionless;
last column: error of limit/n^3 relative to f_n, in percent
n= 2 D=1.290266 f=4.1620e-01 n^3f=3.32957 error=-53.059%
n= 3 D=0.516689 f=7.9102e-02 n^3f=2.13574 error=-26.820%
n= 4 D=0.304584 f=2.8991e-02 n^3f=1.85543 error=-15.764%
n= 5 D=0.208704 f=1.3938e-02 n^3f=1.74229 error=-10.294%
n= 6 D=0.155135 f=7.7995e-03 n^3f=1.68469 error=-7.227%
n=10 D=0.069748 f=1.6054e-03 n^3f=1.60537 error=-2.643%
n=20 D=0.024321 f=1.9668e-04 n^3f=1.57340 error=-0.665%
n=40 D=0.008569 f=2.4462e-05 n^3f=1.56554 error=-0.167%
Finite-difference f_n (dimensionless), Z = 1 and Z = 2
n=2 Z=1: 0.416211  Z=2: 0.416253  closed form: 0.416197
n=3 Z=1: 0.079102  Z=2: 0.079104  closed form: 0.079102
n=4 Z=1: 0.028991  Z=2: 0.028991  closed form: 0.028991
n=5 Z=1: 0.013938  Z=2: 0.013938  closed form: 0.013938
n=6 Z=1: 0.007799  Z=2: 0.007799  closed form: 0.007799
Limit of n^3 f_n = 1.562935 (dimensionless)
n^2 (n^3 f_n/limit - 1) at n=40: 2.66964 (dimensionless)
Predicted limit of that quantity: 2.66667 (dimensionless)
Limit of n^(3/2) D_n, Bessel integral = 2.165365 bohr
Largest deviation of n^(3/2) R_n1 from the Bessel form,
for r from 0.5 to 5 bohr, in bohr^(-3/2):
n=50: 2.824e-04  n=100: 7.057e-05  ratio: 4.001
success
```
